**Thermal smearing of quantum-size oscillations in a 10 nm copper film**

The program tests that smearing of the Fermi edge multiplies the fundamental thickness oscillation by $R=X/\sinh X$, with $X=2\pi^2k_BT/\Delta E$ and $\Delta E=\pi\hbar v_F/d$. Here $d$ is the wall separation, $v_F$ the Fermi velocity and $T$ the temperature. It asserts that this factor agrees with direct quadrature over the curved band and with the fundamental extracted from a subband-by-subband conductivity, with and without bulk scattering. It also asserts the wall matrix element against a high finite barrier, the drop in conductivity when a subband opens, and the factors for lifetime and thickness spread. For free electrons at the density of copper, the output gives $R=0.684$ at 300 K, and 0.683 and 0.685 from the two conductivity calculations. The peak-to-peak height of the sawtooth falls further, to about 0.46 of its cold value. In the same model a Gaussian thickness spread of 0.1 nm would leave only 0.025 of the fundamental, so uneven thickness can matter far more than temperature. Real copper has lower Fermi velocities, so thermal smearing is stronger there: a tight-binding band structure gives $R$ of about 0.58 for a (100) film and only about 0.07 for a (111) film, which loses most of its oscillation.

## Program and output

```python
"""Thermal smearing of quantum-size oscillations in a thin copper film.
Result under test: the fundamental oscillation (period pi/kF in thickness) is
reduced by R = X/sinh(X), X = 2 pi^2 kB T / spacing, spacing = pi hbar vF / d.
d: hard-wall separation, kF, vF: Fermi wave number and velocity, T: temperature.
Model: free electrons, hard walls, short-range roughness of strength W
(mean-square height times correlation area). Units: nm, eV, s unless stated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

pi = np.pi
hbar = const.hbar / const.e                              # eV s
h2m = const.hbar**2 / const.m_e / const.e * 1e18         # hbar^2/m, eV nm^2
kB = const.k / const.e                                   # eV/K

# Inputs: rough copper values and round model parameters
lattice = 0.361
d0 = 10.0
T = 300.0
mfp = 40.0
W = 1e-4
spread = 0.1

density = 4 / lattice**3
kF = (3 * pi**2 * density)**(1 / 3)
EF = h2m * kF**2 / 2
vF = h2m * kF / hbar                                     # nm/s
kT = kB * T
period = pi / kF
kappa0 = kF * d0 / pi
spacing = pi * hbar * vF / d0
bulk_rate = vF / mfp


def smearing(temperature, width, velocity=vF, harmonic=1):
    x = 2 * pi * harmonic * kB * temperature * width / (hbar * velocity)
    return x / np.sinh(x)


X = 2 * pi**2 * kT / spacing
R = smearing(T, d0)


def minus_df(x):
    """Negative Fermi derivative in the variable x = (E - EF)/kT."""
    return 0.25 / np.cosh(x / 2)**2


# Thermal average of the full phase 2 k(E) d, without linearization
def phase(x):
    return 2 * d0 * (np.sqrt(2 * (EF + x * kT) / h2m) - kF)


re = quad(lambda x: minus_df(x) * np.cos(phase(x)), -40, 40, limit=300)[0]
im = quad(lambda x: minus_df(x) * np.sin(phase(x)), -40, 40, limit=300)[0]
R_quadrature = np.hypot(re, im)
assert abs(R_quadrature - R) < 1e-3
assert round(R, 2) == 0.68

# Level spacing at the Fermi energy from the explicit subband energies
n_near = int(round(kappa0))
E_sub = lambda n, width: h2m * pi**2 * n**2 / (2 * width**2)
spacing_levels = (E_sub(n_near + 1, d0) - E_sub(n_near - 1, d0)) / 2
assert abs(spacing_levels / spacing - 1) < 0.02          # n is within 1/2 of kappa

# Wall-displacement matrix element from a very high finite barrier.
# Here hbar^2/2m = 1 and width = 1, with a hard wall on the left.
decay = 1e4


def edge_value(n):
    f = lambda k: k * np.cos(k) + decay * np.sin(k)
    k = brentq(f, (n - 0.5) * pi, n * pi, xtol=1e-13)
    norm = 0.5 - np.sin(2 * k) / (4 * k) + np.sin(k)**2 / (2 * decay)
    return np.sin(k) / np.sqrt(norm)


for n, m in ((1, 1), (1, 4), (3, 7)):
    element = abs(decay**2 * edge_value(n) * edge_value(m))
    assert abs(element / (2 * pi**2 * n * m) - 1) < 2e-3


def conductivity(width, energy, strength, rate_b):
    """Boltzmann conductivity in S/m, summed over the occupied subbands."""
    kap = np.sqrt(2 * energy / h2m) * width / pi
    top = np.floor(kap)
    square_sum = top * (top + 1) * (2 * top + 1) / 6
    surface = h2m / hbar * pi**4 * strength / width**6 * square_sum
    total = np.zeros(np.shape(kap))
    for n in range(1, int(np.max(top)) + 1):
        total += np.clip(kap**2 - n**2, 0, None) / (rate_b + surface * n**2)
    return const.e**2 / const.m_e * 1e27 * pi / (2 * width**3) * total


# Without surface roughness the conductivity must approach the Drude value
drude = density * 1e27 * const.e**2 / const.m_e / bulk_rate
smooth_film = float(conductivity(np.array([d0]), EF, 0.0, bulk_rate)[0])
assert abs(smooth_film / drude - 1) < 0.03               # hard-wall density deficit

# Conductivity against thickness over eight periods, cold and smeared
per_period, n_periods = 100, 8
count = per_period * n_periods
u = (np.arange(count) + 0.5) / count - 0.5
widths = d0 + u * n_periods * period
x_grid = np.linspace(-18, 18, 721)
weights = minus_df(x_grid)
weights /= weights.sum()


def curves(rate_b):
    cold = conductivity(widths, EF, W, rate_b)
    energies = EF + kT * x_grid[None, :]
    warm = conductivity(widths[:, None], energies, W, rate_b) @ weights
    return cold, warm


def split(curve):
    trend = np.polyval(np.polyfit(u, curve, 3), u)
    return trend, curve - trend


def fundamental(curve):
    """Relative amplitude of the component with phase 2 kF d."""
    trend, rest = split(curve)
    hann = 1 + np.cos(2 * pi * u)
    amplitude = 2 * abs(np.sum(hann * rest * np.exp(-2j * kF * widths)))
    return amplitude / np.sum(hann * trend)


cold_s, warm_s = curves(0.0)
cold_b, warm_b = curves(bulk_rate)
amp_cold_s, amp_warm_s = fundamental(cold_s), fundamental(warm_s)
amp_cold_b, amp_warm_b = fundamental(cold_b), fundamental(warm_b)
ratio_s = amp_warm_s / amp_cold_s
ratio_b = amp_warm_b / amp_cold_b
assert abs(ratio_s - R) < 0.01
assert abs(ratio_b - R) < 0.01
amp_formula = 3 / (pi * kappa0)
assert abs(amp_cold_s / amp_formula - 1) < 0.04          # next order is 1/kappa

# A subband opening lowers the surface-limited conductivity
open_width = n_near * period
before_after = conductivity(open_width + np.array([-1e-6, 1e-6]), EF, W, 0.0)
drop = 1 - before_after[1] / before_after[0]
assert drop > 0 and abs(drop * n_near / 3 - 1) < 0.05

# Rounded sawtooth: thermal subband count is the sum of Fermi factors
fine = d0 + period * ((np.arange(1000) + 0.5) / 1000 - 0.5)
levels = E_sub(np.arange(1, 81)[None, :], fine[:, None])
saw_warm = (1 / (1 + np.exp((levels - EF) / kT))).sum(1) - kF * fine / pi
saw_cold = (levels < EF).sum(1) - kF * fine / pi
pp_ratio = np.ptp(saw_warm) / np.ptp(saw_cold)
R2 = smearing(T, d0, harmonic=2)
second = lambda y: abs(np.sum(y * np.exp(-4j * kF * fine)))
R2_count = second(saw_warm) / second(saw_cold)
assert abs(R2_count - R2) < 0.01
middle = slice(count // 2 - per_period // 2, count // 2 + per_period // 2)
pp_sigma = np.ptp(split(warm_s)[1][middle]) / np.ptp(split(cold_s)[1][middle])
assert abs(pp_sigma - pp_ratio) < 0.03
assert pp_ratio < R

# Lifetime broadening: Lorentzian of full width hbar/tau
half = hbar * bulk_rate / 2
lorentz = 2 * quad(lambda e: half / pi / (e**2 + half**2), 0, np.inf,
                   weight='cos', wvar=2 * pi / spacing)[0]
life_bulk = np.exp(-d0 / mfp)
assert abs(lorentz - life_bulk) < 1e-4
top0 = int(kappa0)
top_rate = (h2m / hbar * pi**4 * W / d0**6 * top0**2
            * sum(n**2 for n in range(1, top0 + 1)))
life_surface = np.exp(-pi * hbar * top_rate / spacing)
assert abs(life_surface - np.exp(-W * kF**4 / (3 * pi))) < 0.03

# Thickness variations: continuous Gaussian spread and one-layer terraces
gauss = quad(lambda z: np.exp(-z**2 / 2) / np.sqrt(2 * pi)
             * np.cos(2 * kF * spread * z), -12, 12, limit=300)[0]
assert abs(gauss - np.exp(-2 * kF**2 * spread**2)) < 1e-6
layer = lattice / np.sqrt(3)
terrace = abs((1 + np.exp(2j * kF * layer)) / 2)
assert abs(terrace - abs(np.cos(kF * layer))) < 1e-12

# Charge neutrality: wall separation exceeds the metal thickness
offset = 3 * pi / (4 * kF)
wide = d0 + offset
k_levels = pi * np.arange(1, 81) / wide
areal = np.clip(kF**2 - k_levels**2, 0, None).sum() / (2 * pi)
assert abs(areal / (density * d0) - 1) < 1e-3
R_offset = smearing(T, wide)


# Chemical potential at fixed density over one oscillation period
def chemical_potential(thickness):
    lev = E_sub(np.arange(1, 81), thickness + offset)
    filled = lambda mu: (kT / (pi * h2m)
                         * np.logaddexp(0, (mu - lev) / kT).sum()
                         - density * thickness)
    return brentq(filled, EF - 0.5, EF + 0.5, xtol=1e-11)


mu = np.array([chemical_potential(t)
               for t in d0 + period * np.linspace(-0.5, 0.5, 41)])
mu_swing = np.ptp(mu)
assert mu_swing < 0.01 * spacing

T_half = brentq(lambda t: smearing(t, d0) - 0.5, 10, 2000)
resistivity = 1e8 / np.interp(d0, widths, split(warm_b)[0])

print(f"Lattice constant (rough input): {lattice:.3f} nm")
print(f"Film thickness, wall to wall: {d0:.1f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Bulk mean free path (rough input): {mfp:.0f} nm")
print(f"Roughness strength W (model input): {W:.1e} nm^4")
print(f"Electron density: {density:.2f} nm^-3")
print(f"Fermi wave number: {kF:.3f} nm^-1")
print(f"Fermi energy: {EF:.3f} eV")
print(f"Fermi velocity: {vF * 1e-9:.4e} m/s")
print(f"Oscillation period in thickness: {period:.4f} nm")
print(f"kappa = kF d/pi: {kappa0:.2f}")
print(f"Occupied subbands: {top0:d}")
print(f"Level spacing at Fermi energy: {spacing:.4f} eV")
print(f"Thermal energy kB T: {kT:.5f} eV")
print(f"X: {X:.4f}")
print(f"sinh X: {np.sinh(X):.4f}")
print(f"Smearing factor R = X/sinh X: {R:.4f}")
print(f"R by quadrature, curved band: {R_quadrature:.4f}")
print(f"R from conductivity, surface only: {ratio_s:.4f}")
print(f"R from conductivity, surface and bulk: {ratio_b:.4f}")
print(f"Relative amplitude formula 3/(pi kappa): {100*amp_formula:.3f} %")
print(f"Relative amplitude 0 K, surface only: {100*amp_cold_s:.3f} %")
print(f"Relative amplitude 300 K, surface only: {100*amp_warm_s:.3f} %")
print(f"Relative amplitude 0 K smearing, with bulk: {100*amp_cold_b:.3f} %")
print(f"Relative amplitude 300 K, with bulk: {100*amp_warm_b:.3f} %")
print(f"Conductivity drop at subband opening: {100*drop:.2f} %")
print(f"Model film resistivity, with bulk: {resistivity:.2f} uOhm cm")
print(f"Drude bulk resistivity: {1e8/drude:.2f} uOhm cm")
print(f"Second-harmonic factor, formula: {R2:.4f}")
print(f"Second-harmonic factor, subband count: {R2_count:.4f}")
print(f"Peak-to-peak factor, subband count: {pp_ratio:.3f}")
print(f"Peak-to-peak factor, conductivity: {pp_sigma:.3f}")
print(f"R for 5 nm film at 300 K: {smearing(T, 5.0):.3f}")
print(f"R for 20 nm film at 300 K: {smearing(T, 20.0):.3f}")
print(f"Temperature where R = 0.5, 10 nm: {T_half:.0f} K")
print(f"R at 400 K, 10 nm: {smearing(400.0, d0):.3f}")
print(f"R with velocity 30 % lower: {smearing(T, d0, 0.7*vF):.3f}")
print(f"R with velocity 30 % higher: {smearing(T, d0, 1.3*vF):.3f}")
print(f"Bulk level width hbar/tau: {hbar*bulk_rate:.4f} eV")
print(f"Bulk lifetime factor exp(-d/l): {life_bulk:.3f}")
print(f"Smearing times bulk lifetime factor: {R*life_bulk:.3f}")
print(f"Top-subband surface width: {hbar*top_rate:.4f} eV")
print(f"Surface lifetime factor: {life_surface:.3f}")
print(f"Gaussian thickness spread (rms input): {spread:.2f} nm")
print(f"Gaussian thickness-spread factor: {gauss:.4f}")
print(f"(111) layer spacing: {layer:.4f} nm")
print(f"Two-terrace factor, one (111) layer, free-electron period: {terrace:.3f}")
print(f"Wall offset from charge neutrality: {offset:.3f} nm")
print(f"R for 10 nm metal including wall offset: {R_offset:.4f}")
print(f"Chemical-potential swing: {1000*mu_swing:.3f} meV")
print("all assertions hold")
```

Output:

```
Lattice constant (rough input): 0.361 nm
Film thickness, wall to wall: 10.0 nm
Temperature: 300 K
Bulk mean free path (rough input): 40 nm
Roughness strength W (model input): 1.0e-04 nm^4
Electron density: 85.02 nm^-3
Fermi wave number: 13.604 nm^-1
Fermi energy: 7.051 eV
Fermi velocity: 1.5749e+06 m/s
Oscillation period in thickness: 0.2309 nm
kappa = kF d/pi: 43.30
Occupied subbands: 43
Level spacing at Fermi energy: 0.3257 eV
Thermal energy kB T: 0.02585 eV
X: 1.5670
sinh X: 2.2918
Smearing factor R = X/sinh X: 0.6837
R by quadrature, curved band: 0.6837
R from conductivity, surface only: 0.6829
R from conductivity, surface and bulk: 0.6845
Relative amplitude formula 3/(pi kappa): 2.205 %
Relative amplitude 0 K, surface only: 2.203 %
Relative amplitude 300 K, surface only: 1.504 %
Relative amplitude 0 K smearing, with bulk: 0.351 %
Relative amplitude 300 K, with bulk: 0.240 %
Conductivity drop at subband opening: 6.74 %
Model film resistivity, with bulk: 2.07 uOhm cm
Drude bulk resistivity: 1.64 uOhm cm
Second-harmonic factor, formula: 0.2734
Second-harmonic factor, subband count: 0.2788
Peak-to-peak factor, subband count: 0.456
Peak-to-peak factor, conductivity: 0.464
R for 5 nm film at 300 K: 0.905
R for 20 nm film at 300 K: 0.273
Temperature where R = 0.5, 10 nm: 417 K
R at 400 K, 10 nm: 0.525
R with velocity 30 % lower: 0.483
R with velocity 30 % higher: 0.793
Bulk level width hbar/tau: 0.0259 eV
Bulk lifetime factor exp(-d/l): 0.779
Smearing times bulk lifetime factor: 0.533
Top-subband surface width: 0.0377 eV
Surface lifetime factor: 0.695
Gaussian thickness spread (rms input): 0.10 nm
Gaussian thickness-spread factor: 0.0247
(111) layer spacing: 0.2084 nm
Two-terrace factor, one (111) layer, free-electron period: 0.953
Wall offset from charge neutrality: 0.173 nm
R for 10 nm metal including wall offset: 0.6753
Chemical-potential swing: 0.508 meV
all assertions hold
```
